**Segregation with a constant floating fraction: tests and a Be-doped GaAs example**

The program tests the profile $x_n=x_0(1-R^n)$ in $N$ doped layers and $x_n=x_0(1-R^N)R^{n-N}$ in the undoped cap. Here $x_0$ is the deposited impurity site fraction and $R$ is the fraction of a layer's impurities that rises when the layer is covered. It asserts that symbolic sums over atom histories give this profile for layers 1 to 9 with five doped layers. A random site-swapping lattice with $R=0.7$ agrees to within $0.016\,x_0$, against a limit of $0.064\,x_0$ set by counting noise and site blocking. Numerical integration of two-layer exchange at very low concentration confirms the rate formulas for $R$ and the downward fraction $D$, and the one-layer shift at full equilibration. For the Be example with $R=0.9$, the output shows a decay length of 2.68 nm and 22% of the dose displaced into the cap. It also sizes downward exchange, site blocking, bulk diffusion and the Debye length. A last assertion confirms that the law fails at a crowded surface, where its largest error in the doped layers is $0.32\,x_0$ for $x_0=0.1$.

## Check in Python

```python
# Result under test: surface segregation with a constant floating fraction R.
#   x_n = x0 (1 - R^n)                 for doped layers n = 1..N
#   x_n = x0 (1 - R^N) R^(n-N)         for undoped cap layers n > N
# x0: impurity site fraction in the deposited flux; layer 0: clean crystal.
# R: fraction of a layer's impurities that moves up when it is covered.
# D: fraction of newly deposited impurities that moves down (0 in the law).
# up, down: exchange rates per layer time, between the top two layers.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.ndimage import gaussian_filter1d


def closed_profile(n, R, N, D=0.0):
    """Final composition divided by x0, for covered layers n >= 0."""
    n = np.asarray(n, dtype=float)
    rise = 1 - (1 - D) * R**n
    tail = (1 - D) * (1 - R**N) * R**(n - N)
    return np.where(n < N, rise, tail)


def exchange_growth(up, down, fluxes):
    """Integrate nonlinear site exchange; return buried layers, surfaces."""
    surface, buried, surfaces = 0.0, [], []
    scale = max(fluxes)
    for flux in fluxes:
        total = surface + flux

        def rate(t, x):
            top = total - x
            return -up * x * (1 - top) + down * top * (1 - x)

        sol = solve_ivp(rate, (0, 1), [surface], method="DOP853",
                        rtol=1e-9, atol=1e-12 * scale)
        assert sol.success
        x_end = sol.y[0, -1]
        buried.append(x_end)
        surface = total - x_end
        surfaces.append(surface)
    return np.array(buried), np.array(surfaces)


def lattice_growth(R, x0, N, cap, sites, rng):
    """Random lattice: a covered impurity swaps with a host atom above."""
    below, buried = np.zeros(sites, dtype=bool), []
    for k in range(N + cap):
        if k < N:
            fresh = rng.random(sites, dtype=np.float32) < x0
        else:
            fresh = np.zeros(sites, dtype=bool)
        candidates = np.flatnonzero(below & ~fresh)
        movers = candidates[rng.random(candidates.size) < R]
        below[movers] = False
        fresh[movers] = True
        buried.append(below.mean())
        below = fresh
    return np.array(buried)


# Symbolic sum over atom histories: deposited in layer m, buried in layer n.
r = sp.symbols("r")
N_sym = 5
for n in range(1, 10):
    histories = sum((1 - r) * r**(n - m) for m in range(1, min(n, N_sym) + 1))
    claim = 1 - r**n if n <= N_sym else (1 - r**N_sym) * r**(n - N_sym)
    assert sp.expand(histories - claim) == 0

# Random lattice; tolerance is five standard errors plus the blocking bias.
R_mc, x_mc, N_mc, cap_mc, sites = 0.7, 0.001, 12, 10, 8_000_000
mc = lattice_growth(R_mc, x_mc, N_mc, cap_mc, sites,
                    np.random.default_rng(7)) / x_mc
mc_error = np.max(np.abs(mc - closed_profile(np.arange(mc.size), R_mc, N_mc)))
mc_tol = 5 / np.sqrt(sites * x_mc) + R_mc * x_mc / (1 - R_mc)**2
assert mc_error < mc_tol

# Dilute kinetics: one-way, two-way, and fully equilibrated exchange.
tiny, N_k, cap_k = 1e-7, 15, 10
flux_k = [tiny] * N_k + [0.0] * cap_k
layers_k = np.arange(N_k + cap_k)
kin_errors = []
for up, down in [(1.5, 0.0), (1.7, 0.4), (30.0, 10.0)]:
    R_k = up / (up + down) * (1 - np.exp(-(up + down)))
    D_k = down / up * R_k
    num = exchange_growth(up, down, flux_k)[0] / tiny
    err = np.max(np.abs(num - closed_profile(layers_k, R_k, N_k, D_k)))
    kin_errors.append(err)
    assert err < 1e-5
# The last case is equilibrated: the rising profile is shifted by one layer.
shifted = 1 - 0.75**(layers_k[:N_k] + 1)
assert np.max(np.abs(num[:N_k] - shifted)) < 1e-5

# Worked example: Be in GaAs(001), round model parameters.
R, N, cap = 0.9, 40, 80
temperature = 800.0             # K
segregation_energy = 0.25       # eV
lattice_nm = 0.565              # nm
target = 1e19                   # cm^-3
layer_time = 1.0                # s
spacing = lattice_nm / 2
site_density = 4 / (lattice_nm * 1e-7)**3
x0 = target / site_density
areal_sites = site_density * spacing * 1e-7

# Explicit layer-by-layer bookkeeping.
floating, x_layers, surface_layers = 0.0, [0.0], [0.0]
for n in range(1, N + cap + 1):
    content = floating + (x0 if n <= N else 0.0)
    floating = R * content
    x_layers.append(content - floating)
    surface_layers.append(content)
x_layers = np.array(x_layers)
surface_layers = np.array(surface_layers)
all_n = np.arange(N + cap + 1)
simple = closed_profile(all_n, R, N)
assert np.allclose(x_layers / x0, simple, rtol=1e-11, atol=1e-13)
assert np.isclose(surface_layers[N], x0 * (1 - R**N) / (1 - R))
missing = N * x0 - x_layers[1:N + 1].sum()
assert np.isclose(missing, x0 * R * (1 - R**N) / (1 - R))
assert np.isclose(missing, x_layers[N + 1:].sum() + floating)
n90 = int(np.flatnonzero(x_layers >= 0.9 * x0)[0])
assert n90 == int(np.ceil(np.log(0.1) / np.log(R)))
decay = -spacing / np.log(R)
tail_slope = np.polyfit(spacing * all_n[N:], np.log(x_layers[N:]), 1)[0]
assert np.isclose(-1 / tail_slope, decay)

# Neglected effects, as largest changes of any layer in units of x0.
# Diffusion is estimated by giving every layer the full growth time.
kT = const.k * temperature / const.e
ratio = np.exp(-segregation_energy / kT)
R_ceiling = 1 / (1 + ratio)
assert R < R_ceiling
rate_sum = -np.log(1 - R * (1 + ratio))
up, down = rate_sum / (1 + ratio), rate_sum * ratio / (1 + ratio)
D = ratio * R
two_way = closed_profile(all_n, R, N, D)
reverse_effect = np.max(np.abs(two_way - simple))
full, full_surface = exchange_growth(up, down, [x0] * N + [0.0] * cap)
blocking_effect = np.max(np.abs(full / x0 - two_way[:-1]))
assert blocking_effect < 0.02

growth_time = (N + cap) * layer_time
padded = np.concatenate([np.zeros(80), simple])
diffusion = []
for diffusivity in (1e-17, 1e-16):      # cm^2/s, rough values
    length = np.sqrt(2 * diffusivity * growth_time) * 1e7
    blurred = gaussian_filter1d(padded, length / spacing,
                                mode="constant", truncate=8)
    diffusion.append((diffusivity, length, np.max(np.abs(blurred - padded))))

permittivity, use_temperature = 13.0, 300.0
debye = np.sqrt(permittivity * const.epsilon_0 * const.k * use_temperature
                / (const.e**2 * target * 1e6)) * 1e9

# High concentration: the constant-R law must fail when the surface is crowded.
x_high, N_high = 0.1, 60
high, high_surface = exchange_growth(-np.log(1 - R), 0.0, [x_high] * N_high)
high_error = np.max(np.abs(high / x_high - (1 - R**np.arange(N_high))))
linear_surface = x_high * (1 - R**N_high) / (1 - R)
assert high_surface.max() < 1 and high_error > 0.1

print(f"Lattice test: R = {R_mc}, x0 = {x_mc}, sites per layer = {sites}")
print(f"Lattice test: largest error = {mc_error:.4f} x0 (limit {mc_tol:.4f})")
print(f"Dilute kinetics: largest error = {max(kin_errors):.1e} x0")
print(f"Floating fraction R = {R}")
print(f"Doped layers = {N}, cap layers = {cap}")
print(f"Growth temperature = {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"Layer time = {layer_time:.1f} s")
print(f"Lattice constant = {lattice_nm} nm, layer spacing = {spacing:.4f} nm")
print(f"Cation site density = {site_density:.4e} cm^-3")
print(f"Nominal Be concentration = {target:.2e} cm^-3")
print(f"Nominal site fraction x0 = {x0:.4e}")
for n in (1, 2, 5, 10, 20, 40, 41, 50, 60, 80):
    print(f"Layer {n}: x/x0 = {x_layers[n] / x0:.4f}, "
          f"Be = {x_layers[n] * site_density:.3e} cm^-3")
print(f"First layer with at least 90 % of x0 = {n90}")
print(f"Thickness of that many layers = {n90 * spacing:.2f} nm")
print(f"Doped box thickness = {N * spacing:.2f} nm")
print(f"Decay length = {decay:.3f} nm")
print(f"Surface fraction s at layer {N} = {surface_layers[N]:.4e}")
print(f"Surface fraction s/x0 at layer {N} = {surface_layers[N] / x0:.3f}")
print(f"Nominal Be dose = {N * x0 * areal_sites:.4e} cm^-2")
print(f"Dose displaced from box = {missing * areal_sites:.4e} cm^-2")
print(f"Displaced share of dose = {100 * missing / (N * x0):.2f} %")
print(f"Segregation energy = {segregation_energy} eV")
print(f"Rate ratio down/up = {ratio:.5f}, highest R = {R_ceiling:.4f}")
print(f"Rates: up = {up / layer_time:.4f} s^-1, "
      f"down = {down / layer_time:.4f} s^-1")
print(f"Downward fraction D = {D:.5f}")
print(f"Layer 1 with downward exchange: x/x0 = {two_way[1]:.4f}")
print(f"Downward exchange: largest change = {reverse_effect:.4f} x0")
print(f"Site blocking: largest change = {blocking_effect:.5f} x0")
print(f"Growth time = {growth_time:.0f} s")
for diffusivity, length, change in diffusion:
    print(f"Diffusivity {diffusivity:.0e} cm^2/s: length = {length:.3f} nm, "
          f"largest change = {change:.4f} x0")
print(f"Relative permittivity = {permittivity:.0f} (rough)")
print(f"Non-degenerate Debye length at {use_temperature:.0f} K = {debye:.3f} nm")
print(f"Crowded case: x0 = {x_high}, R = {R}, layers = {N_high}")
print(f"Crowded surface: exchange = {high_surface[-1]:.4f}, "
      f"constant-R law = {linear_surface:.4f}")
print(f"Crowded case: largest error in doped layers = {high_error:.4f} x0")
print("done: every assertion held")
```

Running it gives:

```
Lattice test: R = 0.7, x0 = 0.001, sites per layer = 8000000
Lattice test: largest error = 0.0154 x0 (limit 0.0637)
Dilute kinetics: largest error = 2.2e-07 x0
Floating fraction R = 0.9
Doped layers = 40, cap layers = 80
Growth temperature = 800 K, kT = 0.06894 eV
Layer time = 1.0 s
Lattice constant = 0.565 nm, layer spacing = 0.2825 nm
Cation site density = 2.2178e+22 cm^-3
Nominal Be concentration = 1.00e+19 cm^-3
Nominal site fraction x0 = 4.5091e-04
Layer 1: x/x0 = 0.1000, Be = 1.000e+18 cm^-3
Layer 2: x/x0 = 0.1900, Be = 1.900e+18 cm^-3
Layer 5: x/x0 = 0.4095, Be = 4.095e+18 cm^-3
Layer 10: x/x0 = 0.6513, Be = 6.513e+18 cm^-3
Layer 20: x/x0 = 0.8784, Be = 8.784e+18 cm^-3
Layer 40: x/x0 = 0.9852, Be = 9.852e+18 cm^-3
Layer 41: x/x0 = 0.8867, Be = 8.867e+18 cm^-3
Layer 50: x/x0 = 0.3435, Be = 3.435e+18 cm^-3
Layer 60: x/x0 = 0.1198, Be = 1.198e+18 cm^-3
Layer 80: x/x0 = 0.0146, Be = 1.456e+17 cm^-3
First layer with at least 90 % of x0 = 22
Thickness of that many layers = 6.21 nm
Doped box thickness = 11.30 nm
Decay length = 2.681 nm
Surface fraction s at layer 40 = 4.4424e-03
Surface fraction s/x0 at layer 40 = 9.852
Nominal Be dose = 1.1300e+13 cm^-2
Dose displaced from box = 2.5049e+12 cm^-2
Displaced share of dose = 22.17 %
Segregation energy = 0.25 eV
Rate ratio down/up = 0.02661, highest R = 0.9741
Rates: up = 2.5096 s^-1, down = 0.0668 s^-1
Downward fraction D = 0.02395
Layer 1 with downward exchange: x/x0 = 0.1216
Downward exchange: largest change = 0.0240 x0
Site blocking: largest change = 0.00301 x0
Growth time = 120 s
Diffusivity 1e-17 cm^2/s: length = 0.490 nm, largest change = 0.0635 x0
Diffusivity 1e-16 cm^2/s: length = 1.549 nm, largest change = 0.1692 x0
Relative permittivity = 13 (rough)
Non-degenerate Debye length at 300 K = 1.363 nm
Crowded case: x0 = 0.1, R = 0.9, layers = 60
Crowded surface: exchange = 0.4592, constant-R law = 0.9982
Crowded case: largest error in doped layers = 0.3188 x0
done: every assertion held
```
